\section{Ballistic MOSFET with Boltzmann statistics}

With the charge at the top of the source barrier held fixed, a non-degenerate ballistic transistor has the drain current
\begin{equation}
I = W Q\, v_T \tanh\!\left(\frac{qV_{DS}}{2kT}\right), \qquad v_T=\sqrt{\frac{2kT}{\pi m}} .
\label{eq:result}
\end{equation}
This page derives the formula, its two limits and the accompanying movement of the barrier. It then works out what two of the premises cost in an MoS$_2$ model transistor.

\subsection{Premises and conventions}

The device is an n-channel transistor of width $W$. The $x$ axis points from source to drain and $y$ runs along the width. The elementary charge $q$ is positive, $Q$ is the magnitude of the mobile charge per area at the top of the barrier, and $I$ is positive when electrons flow from source to drain. The drain bias satisfies $V_{DS}\ge 0$, and
\begin{equation}
u = \frac{qV_{DS}}{kT}.
\end{equation}

\begin{enumerate}
\item Electrons occupy one two-dimensional subband with energy $E=E_c(x)+\hbar^2(k_x^2+k_y^2)/2m$. The mass $m$ and the degeneracy $g$ (spins times valleys) are the same along the whole channel. The channel is uniform in $y$ and wide enough for $k_y$ to be treated as continuous.
\item The subband edge $E_c(x)$ has its highest value $E_{\rm top}$ at one point, the top of the barrier. Motion is semiclassical, without tunnelling, without reflection above the barrier and without scattering.
\item Source and drain are reservoirs at temperature $T$ with electrochemical potentials $\mu_S$ and $\mu_D=\mu_S-qV_{DS}$. They absorb every electron that reaches them.
\item $E_{\rm top}-\mu_S\gg kT$, so the Fermi function at energies above $E_{\rm top}$ is replaced by a Boltzmann factor.
\item $Q=C_{\rm inv}(V_G-V_T)$ keeps its value when $V_{DS}$ is varied at fixed $V_G$.
\end{enumerate}

\subsection{Step 1: who fills which states}

Take an electron at the top of the barrier with $k_x>0$ and trace its path backwards. Its total energy and its $k_y$ are conserved. Because $E_c(x)$ is lower everywhere else, its kinetic energy of motion along $x$ never falls to zero on the way back. The path therefore leads to the source. In steady state without scattering, the occupation is constant along a path (Liouville's theorem), so this state has the occupation set by $\mu_S$. The same argument takes a state with $k_x<0$ back to the drain, and its occupation is set by $\mu_D$.

\subsection{Step 2: density and flux of one stream}

Define
\begin{equation}
\eta=\frac{\mu_S-E_{\rm top}}{kT}, \qquad a=\frac{\hbar^2}{2mkT}.
\end{equation}
There are $g/4\pi^2$ states per area and per unit area of $k$ space. The density of electrons moving towards the drain is
\begin{equation}
n_+ = \frac{g}{4\pi^2}\,e^{\eta}\int_0^\infty\! e^{-ak_x^2}\,dk_x\int_{-\infty}^{\infty}\! e^{-ak_y^2}\,dk_y .
\end{equation}
The first integral is $\frac12\sqrt{\pi/a}$ and the second is $\sqrt{\pi/a}$. Hence
\begin{equation}
n_+=\frac{N}{2}\,e^{\eta}, \qquad N=\frac{g}{4\pi a}=\frac{g\,m\,kT}{2\pi\hbar^2}.
\label{eq:nplus}
\end{equation}

The flux per width carries the additional factor $\hbar k_x/m$:
\begin{equation}
J_+ = \frac{g}{4\pi^2}\,e^{\eta}\,\frac{\hbar}{m}\int_0^\infty\! k_x e^{-ak_x^2}\,dk_x\int_{-\infty}^{\infty}\! e^{-ak_y^2}\,dk_y .
\end{equation}
The $k_x$ integral is now $1/2a$. Dividing by $n_+$ cancels the $k_y$ integral and the prefactors, which leaves the mean velocity of the stream:
\begin{equation}
\frac{J_+}{n_+}=\frac{\hbar}{m}\,\frac{1/2a}{\frac12\sqrt{\pi/a}}
=\frac{\hbar}{m\sqrt{\pi a}}=\sqrt{\frac{2kT}{\pi m}}=v_T .
\end{equation}

The stream from the drain has the same integrals with $k_x$ reversed and $\mu_S$ replaced by $\mu_S-qV_{DS}$. Therefore
\begin{equation}
n_-=n_+e^{-u}, \qquad J_-=v_T\,n_- ,
\label{eq:nminus}
\end{equation}
where $J_-$ is the magnitude of the flux towards the source.

\subsection{Step 3: eliminate the barrier height}

The current is the net flux at the top, and the charge is the sum of both streams:
\begin{align}
I &= Wq\,(J_+-J_-)=Wq\,v_T\,n_+\,(1-e^{-u}),\\
Q &= q\,(n_++n_-)=q\,n_+\,(1+e^{-u}). \label{eq:charge}
\end{align}
In the quotient $I/Q$ the density $n_+$ cancels, and with it the unknown $E_{\rm top}$:
\begin{equation}
I = WQ\,v_T\,\frac{1-e^{-u}}{1+e^{-u}} .
\end{equation}
Multiplying numerator and denominator by $e^{u/2}$ turns the fraction into $\tanh(u/2)$, which is Eq.~\eqref{eq:result}.

\subsection{Step 4: the two limits}

The slope of $\tanh(u/2)$ at $u=0$ is $1/2$, so the conductance at small drain bias is
\begin{equation}
G=\left.\frac{dI}{dV_{DS}}\right|_{0}=\frac{WQ\,v_T}{2kT/q}.
\end{equation}
For $u\to\infty$ the hyperbolic tangent tends to 1, and
\begin{equation}
I_{\rm sat}=WQ\,v_T .
\end{equation}
The channel length appears in neither result. Saturation arises because the drain stream vanishes and leaves the whole charge $Q$ in the source stream, which moves at the mean velocity $v_T$.

\subsection{Step 5: how far the barrier moves}

Let $\delta=E_{\rm top}(0)-E_{\rm top}(V_{DS})$ be the lowering of the barrier, with $\mu_S$ as the fixed reference. Then $\eta$ grows by $\delta/kT$. By Eqs.~\eqref{eq:nplus} and \eqref{eq:charge}, the ratio of the charge under drain bias to the charge at zero drain bias is
\begin{equation}
\frac{Q(V_{DS})}{Q(0)}=\frac{1+e^{-u}}{2}\,e^{\delta/kT}.
\label{eq:ratio}
\end{equation}
Premise 5 sets this ratio to 1, so
\begin{equation}
\delta = kT\ln\frac{2}{1+e^{-u}} .
\label{eq:delta}
\end{equation}
The lowering starts as $qV_{DS}/2$ at small bias, increases with $V_{DS}$ and approaches $kT\ln 2$ from below. The source stream has to double in density to replace the lost drain stream, and this lowering supplies the factor of two.

\subsection{What fixed charge asks of the electrostatics}

Treat gate and channel as a planar capacitor, $Q=C_{\rm inv}(V_G-V_0-\psi)$, where $\psi$ is the channel potential at the top of the barrier, $V_0$ is a constant, and the subband edge moves as $-q\psi$. The choice $V_T=V_0+\psi(V_{DS}=0)$, taken at the given $V_G$, reproduces $Q=C_{\rm inv}(V_G-V_T)$ at zero drain bias. A barrier lowered by $\delta$ means that $\psi$ has risen by $\delta/q$, which reduces the charge induced by the gate by $C_{\rm inv}\delta/q$. Premise 5 thus requires the field of the drain to supply this amount.

Suppose instead that the drain supplies nothing. Let $r$ be the ratio of the resulting charge to $Q$, let $\delta_g$ be the resulting barrier lowering, and let $\theta=kT/[q(V_G-V_T)]$. The capacitor gives $r=1-\theta\,\delta_g/kT$. Inserting $\delta_g/kT=(1-r)/\theta$ into Eq.~\eqref{eq:ratio} gives
\begin{equation}
r=\frac{1+e^{-u}}{2}\,e^{(1-r)/\theta}
\quad\Longrightarrow\quad
\frac{r}{\theta}\,e^{r/\theta}=\frac{1+e^{-u}}{2\theta}\,e^{1/\theta}.
\end{equation}
Let $\Lambda(z)$ denote the Lambert function, the non-negative solution $w$ of $we^w=z$ for $z\ge0$. Then
\begin{equation}
r=\theta\,\Lambda\!\left(\frac{1+e^{-u}}{2\theta}\,e^{1/\theta}\right).
\label{eq:r}
\end{equation}
Steps 1 to 3 hold for any value of the charge, so the current is $r$ times Eq.~\eqref{eq:result}. Since $\Lambda$ increases with its argument, $r$ falls from 1 at $u=0$ towards its lowest value in saturation.

\subsection{What Boltzmann statistics leaves out}

Now drop premise 4 and keep the others. For $\eta<0$ and kinetic energy $\varepsilon kT$, the Fermi function is a geometric series:
\begin{equation}
\frac{1}{e^{\varepsilon-\eta}+1}=\sum_{j=1}^{\infty}(-1)^{j-1}e^{j\eta}e^{-j\varepsilon}.
\end{equation}
Term $j$ is a Boltzmann factor with $a$ replaced by $ja$. The density integral scales as $a^{-1}$ and the flux integral as $a^{-3/2}$, so
\begin{equation}
n_+=\frac N2\ln(1+e^{\eta}),\qquad
J_+=\frac N2\,v_T\sum_{j=1}^{\infty}\frac{(-1)^{j-1}e^{j\eta}}{j^{3/2}} .
\end{equation}
In saturation $Q=qn_+$, which fixes $e^\eta=e^{2Q/qN}-1$. The saturation current is then $s$ times $WQv_T$, with
\begin{equation}
s=\frac{1}{\ln(1+e^\eta)}\sum_{j=1}^{\infty}\frac{(-1)^{j-1}e^{j\eta}}{j^{3/2}} .
\label{eq:s}
\end{equation}

\subsection{Numerical illustration: MoS$_2$ channel, 1 nm EOT}

The model transistor has a single MoS$_2$ layer at 300 K, a gate insulator of equivalent oxide thickness $t_{\rm eq}=$ 1 nm and an overdrive $V_G-V_T=$ 0.1 V. The thickness refers to an assumed relative permittivity $\kappa_{\rm ref}=$ 3.9. The electrons are assumed to form a sheet in the middle of the layer, with the gate field ending on them. The 2H cell contains two layers, so one layer is $c/2$ thick and the sheet lies $c/4$ below its upper face:
\begin{equation}
\frac{1}{C_{\rm inv}}=\frac{t_{\rm eq}}{\kappa_{\rm ref}\varepsilon_0}+\frac{c}{4\kappa_c\varepsilon_0}.
\end{equation}
Compiled bulk values are assumed to apply to the layer: $c=$ 12.294 \AA{} at 300 K (listed by arXiv:1605.07067) and the static dielectric constant along $c$, $\kappa_c=$ 6.28 (listed by Nicholas A. Pike 2018). The effective mass is assumed to be 0.5 free-electron masses, and the degeneracy is assumed to be $g=$ 4, from two spins times two valleys.

These inputs give $C_{\rm inv}=$ 0.0290 F/m$^2$ and $Q=$ 0.00290 C/m$^2$, or 0.0181 electrons per nm$^2$. The mean velocity is $v_T=$ 76.1 km/s. At $V_{DS}=$ 0.05 V, $u=$ 1.93 and $\tanh(u/2)=$ 0.747. The characteristic follows:

\begin{center}
\begin{tabular}{ll}
Quantity & Model value \\
\hline
$G/W$ & 4270 $\mu$S/$\mu$m \\
$I/W$ at $V_{DS}=$ 0.05 V & 165 $\mu$A/$\mu$m \\
$I_{\rm sat}/W$ & 221 $\mu$A/$\mu$m \\
Barrier lowering $\delta$ at $V_{DS}=$ 0.05 V & 14.4 meV \\
Limit $kT\ln2$ & 17.9 meV \\
\end{tabular}
\end{center}

The two premises can now be priced in saturation. With no charge supplied by the drain, Eq.~\eqref{eq:r} gives $r=$ 0.860, so the saturation current drops to 190 $\mu$A/$\mu$m. With fixed charge but Fermi--Dirac statistics, $e^\eta=$ 0.398, which is below 1 as the series requires. Equation~\eqref{eq:s} then gives $s=$ 1.05, and the saturation current rises to 232 $\mu$A/$\mu$m. In this model the fixed-charge premise changes the saturation current more than the Boltzmann premise does.